# Appendix: Stop-band width of a weak-contrast multilayer

**Conventions.** A period of thickness $d$ consists of a layer A of thickness $Gd$ and index $n_A$, followed by a layer B of thickness $(1-G)d$ and index $n_B$, with $0<G<1$. Both indices are real, positive and independent of frequency; the layers are nonmagnetic and the interfaces are sharp and flat. Light travels along the normal, $z$. Fields vary as $e^{-i\omega t}$, and $k=\omega/c=2\pi/\lambda$ is the vacuum wavenumber. Further symbols are

$$\Delta n=n_A-n_B,\qquad \bar n=Gn_A+(1-G)n_B,\qquad \rho=\frac{n_A-n_B}{n_A+n_B}.$$

The phase thicknesses are $\varphi_A=kn_AGd$ and $\varphi_B=kn_B(1-G)d$. Their sum is $\Phi=\varphi_A+\varphi_B=k\bar nd$ and their difference is $\delta=\varphi_A-\varphi_B$. The first-order band is the stop band around $\Phi=\pi$, that is, around $k_0=\pi/(\bar nd)$ and $\lambda_0=2\bar nd$. Its full relative width is $W=(k_+-k_-)/k_0$, where $k_\pm$ are its edges.

## Problem 1. From one period to a band condition

Find the matrix that carries the field across one period. Show that waves in the infinite stack are evanescent when half the trace of this matrix exceeds 1 in magnitude.

**Solution.** In a layer of index $n$ the electric field obeys $E''=-n^2k^2E$. Let $F=E'/k$. At normal incidence $E$ and $F$ are continuous at an interface, because the tangential electric and magnetic fields are. Solving the wave equation across a layer of phase thickness $\varphi$ gives

$$\begin{pmatrix}E\\F\end{pmatrix}_{\rm out}=L\begin{pmatrix}E\\F\end{pmatrix}_{\rm in},\qquad
L=\begin{pmatrix}\cos\varphi & \dfrac{\sin\varphi}{n}\\ -n\sin\varphi&\cos\varphi\end{pmatrix},\qquad \det L=1.$$

Layer A comes first, so the period has the matrix $T=L_BL_A$, again with determinant 1. Its diagonal elements are

$$T_{11}=\cos\varphi_A\cos\varphi_B-\frac{n_A}{n_B}\sin\varphi_A\sin\varphi_B,\qquad
T_{22}=\cos\varphi_A\cos\varphi_B-\frac{n_B}{n_A}\sin\varphi_A\sin\varphi_B.$$

Half the trace is therefore

$$\tau=\cos\varphi_A\cos\varphi_B-\frac12\left(\frac{n_A}{n_B}+\frac{n_B}{n_A}\right)\sin\varphi_A\sin\varphi_B. \tag{1}$$

The eigenvalues $\mu$ of $T$ satisfy $\mu^2-2\tau\mu+1=0$, so their product is 1. Write them as $e^{\pm iKd}$; then $\cos Kd=\tau$.

For $|\tau|<1$ the Bloch wavenumber $K$ is real and both eigenvalues have magnitude 1. For $|\tau|>1$ the eigenvalues are real and reciprocal, so one solution decays from period to period and the other grows. This second case is the stop band.

## Problem 2. The band edges in closed form

Show that the edges of the first-order band satisfy

$$\cos^2\frac{\Phi}{2}=\rho^2\cos^2\frac{\delta}{2}. \tag{2}$$

**Solution.** From $n_A/n_B=(1+\rho)/(1-\rho)$ it follows that

$$\frac12\left(\frac{n_A}{n_B}+\frac{n_B}{n_A}\right)=\frac{(1+\rho)^2+(1-\rho)^2}{2(1-\rho^2)}=\frac{1+\rho^2}{1-\rho^2}.$$

Insert this in (1) and collect the terms with and without $\rho^2$:

$$\tau=\frac{(\cos\varphi_A\cos\varphi_B-\sin\varphi_A\sin\varphi_B)-\rho^2(\cos\varphi_A\cos\varphi_B+\sin\varphi_A\sin\varphi_B)}{1-\rho^2}
=\frac{\cos\Phi-\rho^2\cos\delta}{1-\rho^2}.$$

Add 1 and use $1+\cos u=2\cos^2(u/2)$:

$$1+\tau=\frac{2}{1-\rho^2}\left(\cos^2\frac{\Phi}{2}-\rho^2\cos^2\frac{\delta}{2}\right). \tag{3}$$

At $\Phi=\pi$ the first term in the bracket vanishes. The bracket is then negative if $\rho\neq0$ and $\cos(\delta/2)\neq0$, so $\tau<-1$. The band around $\Phi=\pi$ ends where $\tau$ returns to $-1$, which is condition (2). No expansion in the contrast has been made.

## Problem 3. The width at weak contrast

Expand (2) to first order in $\Delta n/\bar n$ at fixed $G$ and $\bar n$, and find $W$. Give the width in wavelength as well, and the value of $G$ that maximises the leading-order width.

**Solution.** Let $k=k_0(1+s)$, so that $\Phi=\pi(1+s)$ and $\cos(\Phi/2)=-\sin(\pi s/2)$. Let $g=n_AG/\bar n$ be the fraction of the optical thickness that lies in layer A. Then $\varphi_A=g\Phi$ and $\delta=(2g-1)\Phi$. Condition (2) splits into two equations,

$$\sin\frac{\pi s}{2}=\pm\rho\cos\left[\pi(1+s)\left(g-\tfrac12\right)\right]. \tag{4}$$

At $\rho=0$ both have the root $s=0$, where the derivative of the left side is $\pi/2\neq0$. By the implicit function theorem each sign gives one smooth root near zero. To first order the left side is $\pi s/2$. On the right, $s$ may be set to zero inside the cosine, since the prefactor $\rho$ is already of first order. With $\cos[\pi(g-\tfrac12)]=\sin\pi g$,

$$s_\pm=\pm\frac{2}{\pi}|\rho|\sin\pi g+O(\rho^2).$$

Two replacements remain. First,

$$g=G+G(1-G)\frac{\Delta n}{\bar n},$$

so $\sin\pi g$ differs from $\sin\pi G$ by a first-order amount, which changes $s_\pm$ at second order. Second, $n_A+n_B=2\bar n+(1-2G)\Delta n$ gives $\rho=\Delta n/(2\bar n)$ to first order. The difference $s_+-s_-$ is thus

$$\boxed{W=\frac{2}{\pi}\,\frac{|n_A-n_B|}{\bar n}\,\sin\pi G} \tag{5}$$

to first order in the contrast. If both indices also differ from 1 by small amounts of the order of $\Delta n$, then $1/\bar n$ may be replaced by 1 at this order, and

$$W=\frac{2}{\pi}|n_A-n_B|\sin\pi G.$$

The photon energy is proportional to $k$, so its relative width is $W$ too. For the wavelength, $\lambda=\lambda_0/(1+s)$ gives the full width

$$\Delta\lambda=\lambda_0\left(\frac{1}{1+s_-}-\frac{1}{1+s_+}\right)=\lambda_0W$$

to first order.

At leading order a change of $\bar n$ with $G$ does not enter, and the width follows $\sin\pi G$. It is largest at $G=\tfrac12$ and equal for $G$ and $1-G$.

## Problem 4. Reflectance of a finite stack

Place $N$ periods between two half-spaces of index $n_B$. Find the reflectance $R_N$. Show that, at weak contrast, the wavenumbers near $k_0$ at which $R_N\to1$ for $N\to\infty$ are those of the stop band with its edges.

**Solution.** Split the field in medium B into a forward amplitude $a_+$ and a backward amplitude $a_-$:

$$\begin{pmatrix}E\\F\end{pmatrix}=P\begin{pmatrix}a_+\\a_-\end{pmatrix},\qquad
P=\begin{pmatrix}1&1\\ in_B&-in_B\end{pmatrix}.$$

In this basis the period has the matrix $M=P^{-1}TP$. Since $T$ is real and complex conjugation exchanges the columns of $P$,

$$M=\begin{pmatrix}a&b\\b^*&a^*\end{pmatrix},\qquad |a|^2-|b|^2=1,\qquad \operatorname{Re}a=\tau.$$

Layer B changes the phases of the two amplitudes and does not mix them, so $|b|$ comes from layer A. Multiplying out $P^{-1}L_AP$ gives the off-diagonal element $\frac i2(n_A/n_B-n_B/n_A)\sin\varphi_A$, and hence

$$|b|=\frac12\left|\frac{n_A}{n_B}-\frac{n_B}{n_A}\right||\sin\varphi_A|=\frac{2|\rho|}{1-\rho^2}|\sin\varphi_A|. \tag{6}$$

The Cayley–Hamilton theorem states $M^2=2\tau M-1$. By induction,

$$M^N=U_NM-U_{N-1},\qquad U_N=\frac{\sin NKd}{\sin Kd},$$

because $U_0=0$, $U_1=1$ and $U_{N+1}=2\cos(Kd)\,U_N-U_{N-1}$. The off-diagonal elements of $M^N$ thus have magnitude $|bU_N|$. The matrix $M^N$ has the same structure as $M$, so its diagonal elements have squared magnitude $1+|bU_N|^2$.

For unit incident amplitude, the absence of a backward wave behind the stack requires $0=(M^N)_{21}+(M^N)_{22}\,r$. The reflectance and transmittance are

$$R_N=\frac{|b|^2U_N^2}{1+|b|^2U_N^2},\qquad 1-R_N=\frac{1}{1+|b|^2U_N^2}. \tag{7}$$

There are three cases.

- **Inside the band.** Here $Kd=\pi+i\theta$ with $\cosh\theta=-\tau$ and $\theta>0$, so $U_N^2=\sinh^2N\theta/\sinh^2\theta$. Since $|a|\ge|\tau|>1$, $b$ is not zero. The transmittance falls to zero exponentially with $N$.
- **At an edge.** The limit $Kd\to\pi$ gives $U_N^2=N^2$. At weak contrast $\varphi_A$ is close to $\pi G$, so $b\neq0$ and the transmittance falls to zero as $1/N^2$.
- **Outside the band.** Here $K$ is real and $U_N^2\le1/\sin^2Kd$. Therefore $R_N\le|b|^2/(|b|^2+\sin^2Kd)<1$ for every $N$.

The limit $R_N\to1$ thus selects the stop band and its edges. The edge condition (2) contains no $N$, and neither does the width (5).

## Problem 5. How thick is thick?

Find the transmittance at the band centre and the distance between the two reflection zeros next to the band. Take the limit $\rho\to0$, $N\to\infty$ at fixed $N|\rho|$. Use the result to state how many periods are needed for the distance between the zeros to represent $W$.

**Solution.** At $\Phi=\pi$, $\cos(\delta/2)=\sin\pi g$. With $\cosh\theta_0=-\tau$, equation (3) gives

$$\sinh^2\frac{\theta_0}{2}=\frac{\cosh\theta_0-1}{2}=\frac{\rho^2\sin^2\pi g}{1-\rho^2}.$$

To leading order $\theta_0=2|\rho|\sin\pi G=\pi W/2$. By (6), $|b|$ has the same leading term, so $|b|/\sinh\theta_0\to1$. Equation (7) becomes

$$1-R_N(k_0)=\frac{1}{\cosh^2(\pi NW/2)}. \tag{8}$$

The bandwidth and the decay per period are thus two forms of one quantity: $W=2\theta_0/\pi$.

The reflectance vanishes where $\sin NKd=0$ while $\sin Kd\neq0$. The zeros next to the band have $Kd=\pi(1\pm1/N)$, hence $\tau=-\cos(\pi/N)$. With $1-\cos(\pi/N)=2\sin^2(\pi/2N)$, equation (3) yields

$$\sin^2\frac{\pi s}{2}=\rho^2\cos^2\frac{\delta}{2}+(1-\rho^2)\sin^2\frac{\pi}{2N}.$$

At leading order this is $s^2=(W/2)^2+1/N^2$. The full relative distance between the two zeros is

$$W_N=\sqrt{W^2+\frac{4}{N^2}}. \tag{9}$$

From $\sqrt{1+u}\le1+u/2$ for $u\ge0$, the relative excess obeys

$$\frac{W_N}{W}-1\le\frac{2}{(NW)^2}.$$

An excess of at most $\varepsilon$ is therefore guaranteed by $N\ge\sqrt{2/\varepsilon}\,/W$. A stack is thick in this sense when $NW\gg1$.

## Problem 6. A model Mo/Be mirror at 11.3 nm

Consider a lossless, nondispersive model of a Mo/Be mirror with its band centred at $\lambda_0=$ 11.3 nm. Layer A stands for Mo and has the assumed index $n_A=$ 0.95; layer B stands for Be and has the assumed index $n_B=$ 1.01. The thickness fraction of layer A is $G=$ 0.4. The stack lies between half-spaces of index $n_B$. Find the period and the stop-band width, compare the width with the closed edge condition, and follow the approach to the thick-stack limit.

**Solution.** The mean index is $\bar n=$ 0.9860. The centre condition $\lambda_0=2\bar nd$ fixes the period at $d=$ 5.73 nm. The contrast is $|\Delta n|=$ 0.060, and (5) gives

$$W=\frac{2}{\pi}\frac{|\Delta n|}{\bar n}\sin\pi G,\qquad\text{with the value}$$

$W=$ 3.68 percent. This corresponds to a full width of 0.416 nm in wavelength, or 4.04 eV in photon energy.

Solving (2) numerically, without expansion, places the edges at 11.10 nm and 11.51 nm. The relative width in $k$ is then 3.65 percent. For these parameters the first-order width is larger than this value by 0.99 percent of it.

The table shows the effect of the number of periods. The transmittances follow from (7) at $k_0$ and at the upper edge $k_+$ obtained from (2). The last column is the leading-order distance (9) between the reflection zeros.

| Periods $N$ | Transmittance at centre | Transmittance at edge | $W_N$ in percent |
|---|---|---|---|
| 25 | 0.204 | 0.324 | 8.81 |
| 50 | 0.0129 | 0.107 | 5.44 |
| 200 | 4.41 × 10⁻¹⁰ | 0.00742 | 3.82 |

As $N$ grows, both transmittances fall and $W_N$ approaches the fixed value $W$. By the bound of Problem 5, an excess of $W_N$ over $W$ of at most 1 percent is guaranteed for $N$ above 384.

With the same two indices and $G=\tfrac12$, (5) gives a width of 3.90 percent; the period that keeps the centre at 11.3 nm is then 5.77 nm. All these values belong to the model with the assumed indices.